# Counting statistics and disorder operators from the determinant Green function: test program

```python
# Result under test: for a product of exponentials of one-body operators with
# one-body matrix B, G = (1+B)^-1 and F = 1-G, the subsystem charge obeys
#   <exp(i theta N_A)> = det(1 + (exp(i theta)-1) F_A).
# Averaging this over auxiliary fields with weights w gives the counting
# statistics P(n) and disorder operators of the Trotterized Hubbard model.
# Energies are in units of the hopping t; beta is in units of 1/t.
import itertools
import numpy as np
from scipy.linalg import expm, logm

rng = np.random.default_rng(7)


def annihilators(modes):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    result = []
    for k in range(modes):
        op = np.eye(1)
        for j in range(modes):
            factor = parity if j < k else lower if j == k else np.eye(2)
            op = np.kron(op, factor)
        result.append(op)
    return result


def many_body(h, c):
    return sum(h[i, j] * c[i].T @ c[j]
               for i in range(len(c)) for j in range(len(c)))


def generating(F_A, z):
    return np.linalg.det(np.eye(F_A.shape[-1]) + (z - 1) * F_A)


# --- Random non-Hermitian Gaussian operators against Fock-space traces ---
c4 = annihilators(4)
B_random = np.eye(4, dtype=complex)
rho_random = np.eye(16, dtype=complex)
for _ in range(3):
    h = 0.4 * (rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4)))
    B_random = expm(h) @ B_random
    rho_random = expm(many_body(h, c4)) @ rho_random
trace_random = np.trace(rho_random)
assert np.isclose(trace_random, np.linalg.det(np.eye(4) + B_random), rtol=1e-9)
G_random = np.linalg.inv(np.eye(4) + B_random)
G_fock = np.array([[np.trace(rho_random @ c4[i] @ c4[j].T) / trace_random
                    for j in range(4)] for i in range(4)])
assert np.allclose(G_random, G_fock, atol=1e-9)
region = [0, 2]
F_region = (np.eye(4) - G_random)[np.ix_(region, region)]
number_region = sum(np.diag(c4[i].T @ c4[i]) for i in region)
gaussian_error = 0.0
for theta in (0.3, 1.1, 2.5, np.pi):
    z = np.exp(1j * theta)
    direct = np.sum(np.diag(rho_random) * z**number_region) / trace_random
    formula = generating(F_region, z)
    by_eigenvalues = np.prod(1 + (z - 1) * np.linalg.eigvals(F_region))
    gaussian_error = max(gaussian_error, abs(direct - formula))
    assert np.isclose(direct, formula, atol=1e-9)
    assert np.isclose(direct, by_eigenvalues, atol=1e-9)

# --- Projector form against an explicit sum over occupied sites ---
left, right = rng.normal(size=(2, 5)), rng.normal(size=(5, 2))
F_projector = right @ np.linalg.inv(left @ right) @ left
z = np.exp(0.9j)
numerator, denominator = 0.0, 0.0
for occupied in itertools.combinations(range(5), 2):
    occ = list(occupied)
    amplitude = np.linalg.det(left[:, occ]) * np.linalg.det(right[occ, :])
    numerator += amplitude * z**sum(site < 3 for site in occ)
    denominator += amplitude
assert np.isclose(numerator / denominator,
                  generating(F_projector[:3, :3], z), atol=1e-8)

# --- Two modes: negative single-configuration value, proper average ---
small = 0.01
angles = np.deg2rad([0.0, 60.0, 120.0])
factors = []
for angle in angles:
    v = np.array([np.cos(angle), np.sin(angle)])
    factors.append(small * np.eye(2) + (1 - small) * np.outer(v, v))
c2 = annihilators(2)
fock_factors = [expm(many_body(np.real(logm(M)), c2)) for M in factors]
occupied_first = np.diag(c2[0].T @ c2[0])


def first_mode(sequence):
    a, b, d = sequence
    B = factors[a] @ factors[b] @ factors[d]
    F = np.eye(2) - np.linalg.inv(np.eye(2) + B)
    p_one = (generating(F[:1, :1], 1) - generating(F[:1, :1], -1)) / 2
    return np.linalg.det(np.eye(2) + B), p_one


two_weight, two_negative = first_mode((0, 1, 2))
rho_two = fock_factors[0] @ fock_factors[1] @ fock_factors[2]
assert np.isclose(two_negative, np.diag(rho_two) @ occupied_first
                  / np.trace(rho_two), atol=1e-9)
assert two_weight > 0 and two_negative < -0.05
all_two = np.array([first_mode(q) for q in itertools.product(range(3), repeat=3)])
assert all_two[:, 0].min() > 0
two_average = all_two[:, 0] @ all_two[:, 1] / all_two[:, 0].sum()
rho_sum = np.linalg.matrix_power(sum(fock_factors), 3)
assert np.isclose(two_average, np.diag(rho_sum) @ occupied_first
                  / np.trace(rho_sum), atol=1e-9)
assert 0 < two_average < 1

# --- Hubbard chain: enumeration of every auxiliary-field configuration ---
sites, size_A, slices = 4, 2, 4
hopping, U, mu, beta = 1.0, 4.0, 1.0, 2.0
dt = beta / slices
lam = np.arccosh(np.exp(dt * U / 2))
one_body = -mu * np.eye(sites)
for i in range(sites - 1):
    one_body[i, i + 1] = one_body[i + 1, i] = -hopping
half_step = expm(-dt * one_body / 2)


def configuration_data(fields):
    weight, blocks = np.ones(len(fields)), []
    for spin in (1, -1):
        B = np.broadcast_to(np.eye(sites), (len(fields), sites, sites))
        for l in range(slices):
            potential = np.exp(-dt * U / 2 + spin * lam * fields[:, l, :])
            B = half_step @ (potential[:, :, None] * (half_step @ B))
        weight = weight * np.linalg.det(np.eye(sites) + B)
        F = np.eye(sites) - np.linalg.inv(np.eye(sites) + B)
        blocks.append(F[:, :size_A, :size_A])
    return weight, blocks[0], blocks[1]


max_n = 2 * size_A
thetas = 2 * np.pi * np.arange(max_n + 1) / (max_n + 1)
fourier = np.exp(-1j * np.outer(np.arange(max_n + 1), thetas)) / (max_n + 1)


def distribution(F_up, F_down):
    chi = np.array([generating(F_up, np.exp(1j * q))
                    * generating(F_down, np.exp(1j * q)) for q in thetas])
    return fourier @ chi


count = 2**(sites * slices)
bits = (np.arange(count)[:, None] >> np.arange(sites * slices)) & 1
fields = (1 - 2 * bits).reshape(count, slices, sites)
weight, F_up, F_down = configuration_data(fields)
assert weight.min() > 0
prob = weight / weight.sum()
P_config = distribution(F_up, F_down)
assert np.max(np.abs(P_config.imag)) < 1e-9
assert P_config.real.min() > -1e-9
P_field = P_config.real @ prob

# --- Fock-space reference, with no auxiliary fields ---
c8 = annihilators(2 * sites)
occ = np.array([np.diag(op.T @ op) for op in c8])
K_fock = many_body(np.kron(np.eye(2), one_body), c8)
double = np.sum(occ[:sites] * occ[sites:], axis=0)
N_up = occ[:size_A].sum(axis=0)
N_down = occ[sites:sites + size_A].sum(axis=0)
N_A = np.rint(N_up + N_down).astype(int)
K_values, K_vectors = np.linalg.eigh(K_fock)


def trotter_diagonal(number_slices):
    step = beta / number_slices
    half = (K_vectors * np.exp(-step * K_values / 2)) @ K_vectors.T
    transfer = half @ (np.exp(-step * U * double)[:, None] * half)
    return np.diag(np.linalg.matrix_power(transfer, number_slices))


def counting(diagonal):
    return np.bincount(N_A, weights=diagonal, minlength=max_n + 1) / diagonal.sum()


diag_trotter = trotter_diagonal(slices)
Z_fock = diag_trotter.sum()
Z_field = weight.sum() / count
assert np.isclose(Z_field, Z_fock, rtol=1e-9)
P_fock = counting(diag_trotter)
assert np.allclose(P_field, P_fock, atol=1e-9)

# --- Charge and spin disorder operators ---
disorder = {}
for name, theta in (("pi/2", np.pi / 2), ("pi", np.pi)):
    for kind in ("charge", "spin"):
        z_up = np.exp(1j * theta * (1 if kind == "charge" else 0.5))
        z_down = z_up if kind == "charge" else np.conj(z_up)
        value = prob @ (generating(F_up, z_up) * generating(F_down, z_down))
        if kind == "charge":
            phase = np.exp(1j * theta * N_A)
        else:
            phase = np.exp(1j * theta * (N_up - N_down) / 2)
        assert np.isclose(value, diag_trotter @ phase / Z_fock, atol=1e-9)
        disorder[kind, name] = value

# --- Mean and variance; error made by averaging G first ---
trace_F = np.trace(F_up + F_down, axis1=1, axis2=2)
inside = trace_F - np.trace(F_up @ F_up + F_down @ F_down, axis1=1, axis2=2)
mean_N = prob @ trace_F
var_inside = prob @ inside
var_between = prob @ (trace_F - mean_N)**2
variance = var_inside + var_between
fock_mean = diag_trotter @ N_A / Z_fock
fock_variance = diag_trotter @ (N_A - fock_mean)**2 / Z_fock
assert np.isclose(mean_N, fock_mean, atol=1e-9)
assert np.isclose(variance, fock_variance, atol=1e-9)
mean_up = np.einsum("c,cij->ij", prob, F_up)
mean_down = np.einsum("c,cij->ij", prob, F_down)
P_wrong = distribution(mean_up[None], mean_down[None])[:, 0].real
n_values = np.arange(max_n + 1)
variance_wrong = P_wrong @ n_values**2 - (P_wrong @ n_values)**2
assert abs(variance_wrong - variance) > 0.05
theta_small = 0.1
z = np.exp(1j * theta_small)
log_small = -np.log(abs(prob @ (generating(F_up, z) * generating(F_down, z))))
quadratic = theta_small**2 * fock_variance / 2
assert np.isclose(log_small, quadratic, rtol=0.01)

# --- Statistical error of independent draws from the weights ---
parity_values = generating(F_up, -1) * generating(F_down, -1)
parity_mean = prob @ parity_values
parity_sd = np.sqrt(prob @ (parity_values - parity_mean)**2)
draws = 4000
sample = parity_values[rng.choice(count, size=draws, p=prob)]
sample_error = sample.std(ddof=1) / np.sqrt(draws)
parity_fock = diag_trotter @ (-1.0)**N_A / Z_fock
assert abs(sample.mean() - parity_fock) < 5 * sample_error

# --- Trotter error against exp(-beta H) ---
H_values, H_vectors = np.linalg.eigh(K_fock + U * np.diag(double))
P_exact = counting((H_vectors**2) @ np.exp(-beta * H_values))
errors = {L: np.linalg.norm(counting(trotter_diagonal(L)) - P_exact)
          for L in (4, 16, 32)}
trotter_ratio = errors[16] / errors[32]
assert 3.7 < trotter_ratio < 4.3

# --- One configuration in detail ---
specimen = np.array([[1, -1, 1, -1], [1, -1, 1, -1],
                     [1, 1, -1, -1], [1, 1, -1, -1]])
w_one, up_one, down_one = configuration_data(specimen[None])
P_one = distribution(up_one, down_one)[:, 0].real
parity_one = (generating(up_one, -1) * generating(down_one, -1))[0]


def row(values, digits=6):
    return " ".join(f"{x:.{digits}f}" for x in np.ravel(values))


print(f"sites, sites in A, slices: {sites}, {size_A}, {slices}")
print(f"t, U, mu (units of t): {hopping:.1f}, {U:.1f}, {mu:.1f}")
print(f"beta, time step (1/t): {beta:.2f}, {dt:.2f}")
print(f"field coupling lambda (dimensionless): {lam:.6f}")
print(f"number of field configurations: {count}")
print(f"random Gaussian test, largest deviation: {gaussian_error:.1e}")
print("Specimen fields, slices 1 to 4 (first acts first):")
for line in specimen:
    print("  " + " ".join(f"{x:+d}" for x in line))
print("specimen F_A up, row by row:", row(up_one))
print("specimen F_A down, row by row:", row(down_one))
print("specimen eigenvalues up:", row(np.linalg.eigvals(up_one[0]).real))
print("specimen eigenvalues down:", row(np.linalg.eigvals(down_one[0]).real))
print(f"specimen determinant weight: {w_one[0]:.6e}")
print(f"specimen chi(pi): {parity_one:.6f}")
print("specimen P(n), n=0..4:", row(P_one))
print(f"partition function, fields: {Z_field:.8f}")
print(f"partition function, Fock space: {Z_fock:.8f}")
print("P(n), fields, n=0..4:", row(P_field))
print("P(n), Fock space, n=0..4:", row(P_fock))
print("P(n), no Trotter error, n=0..4:", row(P_exact))
for (kind, name), value in disorder.items():
    print(f"{kind} disorder operator, theta={name}: "
          f"{value.real:.6f} {value.imag:+.6f} i")
print(f"mean charge number in A: {mean_N:.6f}")
print(f"variance within configurations: {var_inside:.6f}")
print(f"variance between configurations: {var_between:.6f}")
print(f"total variance: {variance:.6f}")
print(f"variance if G is averaged first: {variance_wrong:.6f}")
print("P(n) if G is averaged first:", row(P_wrong))
print(f"-ln|X_c| at theta={theta_small}: {log_small:.8f}")
print(f"theta^2 Var/2 at the same theta: {quadratic:.8f}")
print(f"chi(pi), standard deviation over fields: {parity_sd:.6f}")
print(f"chi(pi), {draws} draws: {sample.mean():.6f} +/- {sample_error:.6f}")
for L, error in errors.items():
    print(f"Trotter error norm of P(n), {L} slices: {error:.3e}")
print(f"error ratio, 16 to 32 slices: {trotter_ratio:.4f}")
print(f"two-mode small eigenvalue: {small:.2f}")
print("two-mode factor angles (degrees):", row(np.rad2deg(angles), 0))
print(f"two-mode single-configuration weight: {two_weight:.6f}")
print(f"two-mode single-configuration P(1): {two_negative:.6f}")
print(f"two-mode P(1), average over {len(all_two)} fields: {two_average:.6f}")
print("all tests passed")
```

It prints:

```
sites, sites in A, slices: 4, 2, 4
t, U, mu (units of t): 1.0, 4.0, 1.0
beta, time step (1/t): 2.00, 0.50
field coupling lambda (dimensionless): 1.657454
number of field configurations: 65536
random Gaussian test, largest deviation: 3.6e-16
Specimen fields, slices 1 to 4 (first acts first):
  +1 -1 +1 -1
  +1 -1 +1 -1
  +1 +1 -1 -1
  +1 +1 -1 -1
specimen F_A up, row by row: 0.956508 0.139732 0.120589 0.463407
specimen F_A down, row by row: 0.022624 0.087810 0.127410 0.500765
specimen eigenvalues up: 0.988593 0.431323
specimen eigenvalues down: 0.000271 0.523118
specimen determinant weight: 4.882192e+07
specimen chi(pi): 0.006203
specimen P(n), n=0..4: 0.003093 0.273765 0.499948 0.223134 0.000060
partition function, fields: 1149628.91627716
partition function, Fock space: 1149628.91627716
P(n), fields, n=0..4: 0.006769 0.220598 0.726993 0.045554 0.000086
P(n), Fock space, n=0..4: 0.006769 0.220598 0.726993 0.045554 0.000086
P(n), no Trotter error, n=0..4: 0.006627 0.248318 0.713481 0.031520 0.000055
charge disorder operator, theta=pi/2: -0.720138 +0.175043 i
spin disorder operator, theta=pi/2: 0.764825 +0.000000 i
charge disorder operator, theta=pi: 0.467696 -0.000000 i
spin disorder operator, theta=pi: 0.419407 -0.000000 i
mean charge number in A: 1.811589
variance within configurations: 0.221306
variance between configurations: 0.036768
total variance: 0.258073
variance if G is averaged first: 0.716911
P(n) if G is averaged first: 0.053254 0.292000 0.463299 0.172798 0.018649
-ln|X_c| at theta=0.1: 0.00129011
theta^2 Var/2 at the same theta: 0.00129037
chi(pi), standard deviation over fields: 0.373886
chi(pi), 4000 draws: 0.459671 +/- 0.005940
Trotter error norm of P(n), 4 slices: 3.388e-02
Trotter error norm of P(n), 16 slices: 2.701e-03
Trotter error norm of P(n), 32 slices: 6.844e-04
error ratio, 16 to 32 slices: 3.9464
two-mode small eigenvalue: 0.01
two-mode factor angles (degrees): 0 60 120
two-mode single-configuration weight: 0.886363
two-mode single-configuration P(1): -0.132521
two-mode P(1), average over 27 fields: 0.102410
all tests passed
```
